# Why diffuse functions drive benzene's computed negative electron affinity to zero

An electron injected into an organic film may settle on a molecule that cannot hold it in vacuum. Benzene is such a molecule: when a beam of slow electrons passes through the vapour, it scatters strongly at an energy of roughly 1 eV, where the electron is held briefly in an empty π* orbital and then leaves. This is reported as a vertical electron affinity of about −1 eV. It seems natural to compute that number as a difference of two ground-state energies at the same geometry, neutral minus anion, and to add diffuse functions until it settles. It does settle, but at zero.

## A counter-example: butadiene

Let $E_N$ and $E_{N+1}$ be the lowest energies of neutral and anion at the neutral's geometry, and

$$A=E_N-E_{N+1}. \tag{1}$$

Positive $A$ means that the electron is bound. trans-Butadiene also has a temporary π* anion, seen in scattering at roughly 0.6 eV, and it is small enough to follow in detail. The geometry is planar with rounded values: C=C 0.134 nm, C–C 0.146 nm, C–H 0.109 nm and a CCC angle of 124°. The neutral is treated by restricted and the anion by unrestricted Hartree–Fock, in the same 6-31G basis. To this basis are added $n$ functions $e^{-\alpha r^2}$ at the molecular centre, the first with $\alpha=0.04\,a_0^{-2}$ ($a_0$ is the Bohr radius) and each later one with a quarter of the preceding exponent. The anion is the compact solution for $n=0,1$ and, from $n=2$ on, the solution reached from the restricted neutral plus an electron in its lowest empty orbital. The choice matters because the restricted neutral is not the lowest Hartree–Fock solution: letting its two spins occupy different orbitals lowers it by 0.16 eV in this basis. From $n=2$ on an anion built on that spin-broken neutral lies about 0.16 eV below the tabulated one, and comparing it with the restricted neutral would give a spurious positive $A$ (+0.04 eV at $n=3$, +0.16 eV at $n=6$). When neutral and anion are both unrestricted, $A$ at $n=2,3,4,6$ equals the tabulated values to the digits shown, and the $n=0$ value becomes −2.58 eV.

| $n$ | $A$ (eV) | $\varepsilon_{\rm LUMO}$ (eV) | $T_{\rm free}$ (eV) | radius (nm) |
|---|---|---|---|---|
| 0 | −2.418 | 3.350 | – | 0.21 |
| 1 | −2.415 | 3.349 | 1.633 | 0.21 |
| 2 | −0.650 | 0.650 | 0.377 | 0.55 |
| 3 | −0.1186 | 0.1186 | 0.0930 | 1.06 |
| 4 | −0.0262 | 0.0262 | 0.0232 | 2.05 |
| 5 | −0.0062 | 0.0062 | 0.0058 | 4.04 |
| 6 | −0.0015 | 0.0015 | 0.0015 | 8.01 |

Here $\varepsilon_{\rm LUMO}$ is the lowest empty orbital energy of the neutral, $T_{\rm free}$ is the lowest kinetic energy of a free electron described by the $n$ added functions alone, and the radius is the root-mean-square radius of the anion's spin density.

The first diffuse function changes $A$ by only 0.003 eV, and the radius shows that the electron is still in a compact state. A convergence test that stopped here would be satisfied. The second function changes $A$ by 1.77 eV. The result, −0.65 eV, happens to lie close to the scattering value, but the next function moves it to −0.12 eV. The agreement is an accident of where the basis ends.

### What the extra electron costs

The equality of $-A$ and $\varepsilon_{\rm LUMO}$ from $n=2$ on, to within 1 meV, has a simple origin. For a determinant of spin orbitals $i$, with one-electron energies $h_{ii}$ and Coulomb and exchange integrals $J_{ij}$ and $K_{ij}$,

$$E=\sum_i h_{ii}+\tfrac12\sum_{i,j}(J_{ij}-K_{ij}). \tag{2}$$

Add an orbital $a$, orthogonal to the others, and leave those unchanged. The double sum gains the pairs $(a,j)$ and $(j,a)$, which are equal and cancel the factor ½, and the pair $(a,a)$, which vanishes because $J_{aa}=K_{aa}$. Hence

$$E_{N+1}^{\rm frozen}-E_N=h_{aa}+\sum_j(J_{aj}-K_{aj})=\langle a|F|a\rangle , \tag{3}$$

where $F$ is the neutral's Fock operator. If $a$ is the LUMO, this is $\varepsilon_{\rm LUMO}$. Letting all orbitals relax can only lower the anion's energy, so

$$-A\le\varepsilon_{\rm LUMO}. \tag{4}$$

At $n=0$ relaxation is worth $3.350-2.418=0.93$ eV. About 0.69 eV of this remains when the two electrons of each pair must share one spatial orbital (restricted open-shell Hartree–Fock): the compact extra charge pushes the other electrons aside. The rest, 0.24 eV, comes from letting the two spins respond differently, a freedom that would also lower the neutral by 0.16 eV. A very diffuse charge has almost no field inside the molecule and pushes nothing. This can be measured by the part of the 15 minority-spin electrons that lies outside the neutral's occupied space: $3\times10^{-2}$ electrons at $n=0$, $1\times10^{-5}$ at $n=2$ and below $10^{-11}$ at $n=6$. What remains is neutral butadiene and an electron spread over 8 nm.

### The approach to zero

Take a normalized Gaussian $g=(2\alpha/\pi)^{3/4}e^{-\alpha r^2}$. Since $\nabla g=-2\alpha\mathbf r\,g$ and $\langle r^2\rangle=3/(4\alpha)$,

$$\langle T\rangle=\frac{\hbar^2}{2m}\,4\alpha^2\langle r^2\rangle=\frac{3\hbar^2\alpha}{2m}. \tag{5}$$

For $\alpha=0.04\,a_0^{-2}$ this is $1.5\times0.04\times27.21$ eV $=1.63$ eV, the entry for $n=1$.

To serve as $a$ in (3), $g$ must be made orthogonal to the occupied orbitals. With $S_i=\langle i|g\rangle$,

$$a=\frac{g-\sum_iS_i\,i}{\sqrt{1-\sum_i|S_i|^2}} .$$

Because $F|i\rangle=\varepsilon_i|i\rangle$, the two cross terms contribute $-2\sum_i\varepsilon_i|S_i|^2$ and the square of the subtracted part contributes $+\sum_i\varepsilon_i|S_i|^2$, so

$$\langle a|F|a\rangle=\frac{\langle T\rangle+\langle g|v-K|g\rangle-\sum_i\varepsilon_i|S_i|^2}{1-\sum_i|S_i|^2}. \tag{6}$$

Here $v$ is the electron's energy in the electrostatic field of the neutral and $K$ is the exchange operator. Each correction is governed by the density of $g$ at the molecule, which is at most $g(0)^2=(2\alpha/\pi)^{3/2}$:

- The overlap obeys $|S_i|\le g(0)\int|i|\,d^3r$, so $|S_i|^2=O(\alpha^{3/2})$.
- The spherical $g^2$ feels only the spherical average of $v$. Outside the charge cloud this average is that of a point charge equal to the total charge, which is zero. The integral is therefore confined to the molecule and is $O(\alpha^{3/2})$.
- Exchange contains the products $i^*g$, which also live on the molecule, and is quadratic in $g$. It is $O(\alpha^{3/2})$ as well.

Therefore

$$-A\le\frac{3\hbar^2\alpha}{2m}\left[1+O(\sqrt\alpha)\right]\longrightarrow0 . \tag{7}$$

With several Gaussians the kinetic energy is somewhat lower than (5), which is why the table compares with $T_{\rm free}$. If the relative excess $-A/T_{\rm free}-1$ really is of order $\sqrt\alpha$, reducing the smallest exponent fourfold should halve it. For $n=3,4,5,6$ it is 0.274, 0.130, 0.061 and 0.030; the last ratio is 0.49. The positive sign means that, in Hartree–Fock theory and in this basis, the molecule acts on the slow electron as a net repulsion; correlation, considered below, acts against it.

### Which features depend on the method

Repeating the two ends of the series with other valence bases shows how far each depends on the valence functions:

| basis | $A$, $n=0$ (eV) | $A$, $n=6$ (eV) |
|---|---|---|
| 6-31G | −2.42 | −0.0015 |
| 6-31G* | −2.49 | −0.0015 |
| 6-311G | −2.15 | −0.0015 |

The compact value moves by up to 0.27 eV, while the diffuse one moves by less than $10^{-6}$ eV, since the molecule contributes only about 3% of it, or $4\times10^{-5}$ eV; the rest is the kinetic energy of the free electron in the added functions. Correlation, neglected so far, can be probed by second-order perturbation theory (MP2) in 6-31G*. It changes $A$ by +0.01 eV at $n=0$ and by $4\times10^{-6}$ eV at $n=6$. Neither figure is converged. In the larger 6-311G** basis the first becomes +0.30 eV, so the small value must not be read as a sign that correlation is unimportant for the compact state. The second grows to $4\times10^{-5}$ eV when p functions with the same six exponents are added at the molecular centre. This cancels most of the Hartree–Fock repulsion, and a better basis could turn the net effect into an attraction. Even then $A$ is −0.0015 eV at $n=6$: correlation at this level does not remove the collapse.

## Holding the symmetry fixed does not help

The added functions were of s type, and one may object that the electron should have been kept in a π* orbital. Benzene's LUMO pair, e2u, gives this objection its best case. These orbitals change sign on reflection in the ring plane. Around the sixfold axis they vary as $e^{im\phi}$ with $m=\pm2$, to which multiples of 6 may be added. A spherical harmonic $Y_{lm}$ is odd under the reflection if $l-|m|$ is odd. The smallest $|m|$ is 2, so the lowest partial wave is $l=3$, with the centrifugal barrier $12\hbar^2/(2mr^2)$ in front of it.

A one-electron model keeps this feature: the $l=3$ wave in a well $-V_0e^{-r^2/w^2}$, with $V_0=25$ eV and $w=0.25$ nm. The well has deeper levels at lower $l$; there are two at $l=0$, two at $l=1$ and one at $l=2$. They are excluded by keeping $l=3$ only and do not correspond one to one to benzene's occupied orbitals. The radial functions are $u=r^{l+1}e^{-\beta r^2}$. Their kinetic energy follows from $u'=[(l+1)/r-2\beta r]u$:

$$\langle T\rangle=\frac{\hbar^2}{2m}\Big[\big((l+1)^2+l(l+1)\big)\langle r^{-2}\rangle-4\beta(l+1)+4\beta^2\langle r^2\rangle\Big].$$

The averages are $\langle r^{-2}\rangle=4\beta/(2l+1)$ and $\langle r^2\rangle=(2l+3)/(4\beta)$. Since $(l+1)^2+l(l+1)=(l+1)(2l+1)$, the first term equals $4\beta(l+1)$ and cancels the second. What is left is

$$\langle T\rangle=(2l+3)\frac{\hbar^2\beta}{2m}. \tag{8}$$

For $l=0$ this is (5) again. The barrier raises the cost from 3 to 9 units at $l=3$, but the cost still vanishes with $\beta$. As the well is attractive, the lowest level obeys $E_{\rm low}\le9\hbar^2\beta_{\min}/2m$.

Diagonalization in 8, 12, 16, 22 and 30 functions, with exponents falling from 200 nm⁻² by factors of 1.45, gives the following. The weight is the squared overlap of the lowest state with the lowest state of the 8-function set. The last column is the lowest level of a deeper well, $V_0=32$ eV, in the same functions.

| $\beta_{\min}$ (nm⁻²) | $E_{\rm low}$ (eV) | weight | 32 eV well (eV) |
|---|---|---|---|
| 14.8 | 0.993 | 1 | −1.029 |
| 3.36 | 0.697 | 0.17 | −1.032 |
| 0.760 | 0.166 | $7\times10^{-5}$ | −1.032 |
| 0.082 | 0.018 | $3\times10^{-9}$ | −1.032 |
| 0.0042 | 0.0009 | below $10^{-12}$ | −1.032 |

In the third row the bound is $9\times0.0381\times0.760=0.26$ eV, above the level at 0.17 eV, as it must be. The weight falls steeply because a normalized $l=3$ function has a density near the origin proportional to $\beta^{l+3/2}=\beta^{9/2}$. From the third to the fourth row $\beta_{\min}$ falls by $1.45^6=9.3$, which predicts a drop by $2.3\times10^4$; the computed drop is $2.6\times10^4$. This is an estimate for a single function, whereas the lowest state mixes several: between the last two rows the computed drop, $1.7\times10^6$, is 2.7 times the estimate.

The last column is the control. The deeper well binds the electron, and the same diffuse functions leave its level in place. They do no harm to a bound anion. The collapse comes from the absence of a bound state.

## The general statement and its proof

Let $H_{N+1}$ be the nonrelativistic Hamiltonian of $N+1$ electrons in the field of fixed nuclei, and let the neutral have a bound ground state of energy $E_N$. In (1) replace $E_{N+1}$ by the lowest point of the spectrum, $\inf\operatorname{spec}H_{N+1}$, which exists whether or not an anion does. Then:

1. $A\ge0$.
2. If no bound anion exists with energy below $E_N$, then $A=0$.

**Proof of 1.** Put the extra electron in a sphere of radius $L$ whose centre lies a distance $3L$ from the molecule, in the state $\varphi_L\propto\sin(\pi s/L)/s$, with $s$ the distance from the sphere's centre. Its kinetic energy is $\hbar^2\pi^2/(2mL^2)$. Antisymmetrize the product of $\varphi_L$ with the exact neutral ground state. The ground state decays exponentially, so overlap and exchange vanish exponentially with $L$. The potential of a neutral molecule at distances beyond $2L$ falls at least as fast as a dipole's, $1/L^2$. Thus

$$\inf\operatorname{spec}H_{N+1}\le E_N+\frac{\hbar^2\pi^2}{2mL^2}+O(L^{-2}) , \tag{9}$$

and $L\to\infty$ gives $\inf\operatorname{spec}H_{N+1}\le E_N$.

**Proof of 2.** It must be shown that anything in the spectrum below $E_N$ is a bound state. Divide configuration space smoothly into a region 0, where all electrons are within $2R$ of the molecule, and regions $j=1,\dots,N+1$, where electron $j$ is farther away than $R$. Let $h(t)$ rise smoothly from 0 at $t\le1$ to 1 at $t\ge2$, and set

$$f_j=h(r_j/R),\qquad f_0=\prod_j\big[1-h(r_j/R)\big],\qquad J_a=\frac{f_a}{\sqrt{\sum_bf_b^2}} .$$

The root never vanishes: either some $f_j=1$, or every factor of $f_0$ is positive. So $\sum_aJ_a^2=1$, and each gradient is of order $1/R$. For any such division the double commutator $[J_a,[J_a,H]]=-(\hbar^2/m)|\nabla J_a|^2$, summed over $a$, gives

$$H_{N+1}=\sum_aJ_aH_{N+1}J_a-\frac{\hbar^2}{2m}\sum_a|\nabla J_a|^2 . \tag{10}$$

In region $j$ the Hamiltonian is that of the other $N$ electrons, which is at least $E_N$, plus three terms for electron $j$. Its kinetic energy and its repulsion from the others are not negative. Its attraction to the nuclei, of total charge $Ze$ and all within $R_0$ of the origin, is at least $-Ze^2/(R-R_0)$ in Gaussian units. Hence

$$J_jH_{N+1}J_j\ge\Big(E_N-\frac{Ze^2}{R-R_0}\Big)J_j^2 . \tag{11}$$

In region 0 the electrons are confined to a finite volume, where levels are discrete and only finitely many lie below $E_N$. Adding up, with $\sum_aJ_a^2=1$,

$$H_{N+1}\ge E_N-\frac{Ze^2}{R-R_0}-\frac{C}{R^2}-(\text{a term of finite rank}), \tag{12}$$

where $C$ does not depend on $R$. By the variational principle for successive levels, a term of finite rank can pull only finitely many states below the constant in front of it. As $R$ may be as large as desired, the spectrum below $E_N-\delta$ consists, for every $\delta>0$, of finitely many isolated eigenvalues, that is, of bound anions. If there are none, $\inf\operatorname{spec}H_{N+1}\ge E_N$, and with part 1 it equals $E_N$. ∎

For a finite basis the consequence is this. In nested bases that become complete, at long range too, the lowest exact eigenvalue within the basis descends to $\inf\operatorname{spec}H_{N+1}$, and the neutral's descends to $E_N$. If no anion is bound, their difference tends to zero. The sequence thus converges to the detachment threshold, and a clearly negative value shows that the basis still confines the electron and that the limit has not been reached. Bases without long-range functions can look settled while still far from this limit, as the step from $n=0$ to $n=1$ shows.

For Hartree–Fock energies, (7) supplies the upper half of the argument. The lower half needs neutral and anion to be treated alike: for butadiene in 6-31G a lower, spin-broken anion solution exists, and $A$ tends to zero only when it is compared with the equally spin-broken neutral. That no still lower anion solution exists has not been shown here. That benzene has no bound anion is likewise a premise here and not a result.

## What the negative number measures

The scattering value belongs to a state that decays. It is defined by a radial function that contains outgoing waves only, $u\to e^{ikr}$ at large $r$, which is possible at complex energies

$$E=E_r-\tfrac{i}{2}\Gamma,\qquad |e^{-iEt/\hbar}|^2=e^{-\Gamma t/\hbar}. \tag{13}$$

The quoted negative affinity is $-E_r$. Such a state is not a minimum of the energy, so no variational descent leads to it.

It can be made accessible to the same Gaussians. With $k=|k|e^{-i\eta}$ and $r$ replaced by $re^{i\theta}$, the outgoing wave becomes $\exp(i|k|re^{i(\theta-\eta)})$, which decays for $0<\theta-\eta<\pi$ and can then be expanded like a bound state. Free waves stay oscillating only if $k$ turns by $-\theta$, so the continuum energies, proportional to $k^2$, turn by $-2\theta$ and leave the resonance isolated.

For the 25 eV well, 30 Gaussians and $\theta=0.35$ give $E_r=0.894$ eV and $\Gamma=0.123$ eV. Going from 24 to 30 functions shifts this complex energy by less than $10^{-6}$ eV, whereas the ordinary lowest level in the same functions goes to zero. Direct numerical integration of the radial equation, matched to an outgoing wave, gives the same values to four decimals. The lifetime is $\hbar/\Gamma=5.3$ fs. The 8-function level at 0.993 eV lies 0.10 eV above $E_r$: a compact basis can come near the resonance, but this single level does not say how near.

The link with scattering is the phase shift $\delta$. Near an isolated pole with a slowly varying background,

$$e^{2i\delta}\propto\frac{E-E_r-i\Gamma/2}{E-E_r+i\Gamma/2}\quad\Rightarrow\quad\frac{d\delta}{dE}=\frac{\Gamma/2}{(E-E_r)^2+\Gamma^2/4}, \tag{14}$$

with maximum $2/\Gamma=16.2$ eV⁻¹ at $E_r$. The phase shift integrated at real energies has its steepest rise at 0.89 eV, with slope 16.1 eV⁻¹, 1% below the isolated-pole value. (Differences taken over an energy grid of 0.01 eV flatten the peak slightly and give 15.9 eV⁻¹.)

The model's resonance energy is of the size seen for benzene, roughly 1 eV, because the round parameters were chosen in that regime; it is no prediction for the molecule. In an organic film the assumption that fails is isolation. The polarized surroundings lower the energy of a localized anion by an amount of the order of 1 eV, comparable with the negative affinity itself. Among identical molecules an electron that moves to a neighbour keeps about the same energy, so the comparison is clearest for a guest molecule in a different host. If the polarization suffices to place the guest's anion below every state in which the electron has left, the situation is that of the 32 eV well, and the energy difference converges to a meaningful number. If it does not, the calculation with ever more diffuse functions again finds the threshold, now that of the film.
